Inductance matrix of a wire bundle from its capacitance matrix

1. Premises and conventions

P1 (geometry). N + 1 parallel conductors, numbered 0 to N, have cross-sections that do not depend on z. Their contours Γ_0, …, Γ_N are smooth and do not touch. The region Ω between them is connected. Conductor 0 is the reference: it either encloses the others or is an infinite plane below them. For the plane, potentials are taken to fall as 1/R and fields as 1/R² at large distance R, so the integrals over a distant arc that arise below tend to zero.

P2 (perfect conductors). The fields vanish inside the metal. Charge and current lie on the surfaces, where the tangential electric field and the normal magnetic field are zero.

P3 (homogeneous medium). Ω holds a linear, isotropic, lossless insulator without free charge. Its permittivity ε and permeability μ depend on neither position nor frequency.

P4 (TEM field). The field is transverse: E_z = B_z = 0.

Units are SI. ∇ is the gradient in the x–y plane, and ⊥ marks the transverse part of a vector. On a contour, n̂ is the unit normal pointing from the metal into Ω, ∂_n is the derivative along n̂, and τ̂ = ẑ × n̂ is the tangent. 𝟙 is the N × N unit matrix.

For conductor k = 1, …, N:

- V_k is the voltage against conductor 0.
- q_k is the charge per length.
- I_k is the current in the +z direction.
- Φ_k is the magnetic flux per length between conductors 0 and k. It is counted along dl × ẑ, where dl is an element of a path from 0 to k.

These form column vectors V, q, I and Φ. The per-length capacitance and inductance matrices are defined by

q = C V,  Φ = L I.  (1)

For uniform μ and an ε independent of z, Maxwell's equations in Ω split into

(∇ × E⊥)·ẑ = −∂_t B_z,  (2a)
∇·(εE⊥) = −ε ∂_z E_z,  (2b)
∇·B⊥ = −∂_z B_z,  (2c)
(∇ × B⊥)·ẑ = με ∂_t E_z,  (2d)
ẑ × (∂_z E⊥ − ∇E_z) = −∂_t B⊥,  (2e)
ẑ × (∂_z B⊥ − ∇B_z) = με ∂_t E⊥.  (2f)

Under P4 the right sides of (2a)–(2d) vanish. In each cross-section these four equations are then one electrostatic and one magnetostatic problem.

2. A matrix fixed by the geometry

For j = 1, …, N let u_j solve the Dirichlet problem

∇²u_j = 0 in Ω,  u_j = 1 on Γ_j,  u_j = 0 on the other contours.  (3)

By the existence and uniqueness theorem for this problem, u_j is fixed by the cross-section. By linearity, the harmonic function with value 0 on Γ_0 and constant values X_j on the Γ_j is Σ_j X_j u_j.

Define the dimensionless matrix

K_kj = −∮_Γk ∂_n u_j dl,  k, j = 1, …, N.  (4)

Apply Green's first identity to u_k and u_j. The outward normal of Ω is −n̂, and ∇²u_j = 0. On the boundary, u_k is 1 on Γ_k and 0 elsewhere. Hence

∫_Ω ∇u_k·∇u_j dx dy = −∮_Γk ∂_n u_j dl = K_kj.  (5)

So K is symmetric. For a real vector X and u = Σ_j X_j u_j,

Xᵀ K X = ∫_Ω |∇u|² dx dy ≥ 0.

Equality makes u constant on the connected region Ω. That constant is the value 0 on Γ_0, so X = 0. Thus K is positive definite and has an inverse.

The reference conductor must be left out of K. Its function would be u_0 = 1 − Σ_j u_j, so each row of the enlarged matrix would sum to zero and that matrix would be singular.

3. The electric problem

By (2a), E⊥ has no curl in Ω. By P2, its circulation round each conductor is zero. It is therefore the gradient of a single-valued potential:

E⊥ = −∇φ.

The tangential field vanishes on each contour, so φ is constant there. Choose φ = 0 on Γ_0; then φ = V_k on Γ_k. With uniform ε, (2b) gives ∇²φ = 0. By section 2,

φ = Σ_j V_j u_j.

By Gauss's law the surface charge density is ε n̂·E⊥ = −ε ∂_n φ. Integrate it round Γ_k and use (4):

q_k = −ε ∮_Γk ∂_n φ dl = ε Σ_j K_kj V_j.

Compare with (1), and write C₀ for the matrix of the same conductors in vacuum:

C = εK,  C₀ = ε₀K.  (6)

These are Maxwell capacitance matrices. To relate them to circuit elements, rearrange q = CV:

q_k = (Σ_j C_kj) V_k + Σ_(j≠k) (−C_kj)(V_k − V_j).

The row sum is the capacitance of line k to the reference, and −C_kj is the coupling capacitance between lines k and j.

4. The magnetic problem

Step 1: a potential. The curl of ẑ × B⊥ is ẑ ∇·B⊥, which is zero by (2c). Its component along a contour is (ẑ × B⊥)·τ̂ = B⊥·n̂, which is zero by P2. So ẑ × B⊥ is the gradient of a single-valued function A:

ẑ × B⊥ = ∇A,  B⊥ = ∇A × ẑ.  (7)

In components, B_x = ∂_y A and B_y = −∂_x A.

Step 2: boundary values. On a contour τ̂·∇A = B⊥·n̂ = 0, so A is constant on each conductor. Choose A = 0 on Γ_0. Along any path from Γ_0 to Γ_k,

Φ_k = ∫ B⊥·(dl × ẑ) = ∫ (∇A × ẑ)·(dl × ẑ) = ∫ ∇A·dl.

The last integral is the value of A on Γ_k. That value is therefore Φ_k, whatever the path.

Step 3: field equation. From (7), (∇ × B⊥)·ẑ = −∇²A. Then (2d) gives ∇²A = 0. So A solves the same Dirichlet problem as φ, with fluxes in place of voltages:

A = Σ_j Φ_j u_j.  (8)

Step 4: currents. With no field in the metal, Ampère's law gives the surface current density

J_s = n̂ × B⊥/μ = n̂ × (∇A × ẑ)/μ = −ẑ ∂_n A/μ.

The last equality uses the triple-product rule and n̂·ẑ = 0. Integrate round Γ_k and insert (8) and (4):

I_k = −(1/μ) ∮_Γk ∂_n A dl = (1/μ) Σ_j K_kj Φ_j.  (9)

Since ∇²A = 0, the integrals of ∂_n A over all N + 1 contours sum to zero by the divergence theorem. Conductor 0 thus carries the return current −Σ_k I_k.

Step 5: inversion. Equation (9) reads I = KΦ/μ, and K is invertible. Comparison with (1) gives

L = μK⁻¹.  (10)

L is symmetric and positive definite because K is. By P2 it contains no flux inside the metal.

5. The product LC and wave propagation

Multiply (10) and (6). The geometry cancels:

L C = C L = με 𝟙.  (11)

Eliminate K between (10) and C₀ = ε₀K to get L = με₀C₀⁻¹. For a nonmagnetic medium, μ = μ₀,

L = μ₀ε₀ C₀⁻¹ = C₀⁻¹/c²,  (12)

where c = 1/√(μ₀ε₀) is the speed of light in vacuum.

It remains to satisfy (2e) and (2f). Insert the potentials in (2e), keeping E_z for later use. Since B⊥ = −ẑ × ∇A,

∇(∂_z φ + ∂_t A + E_z) = 0.

All three terms in the bracket vanish on Γ_0, so the bracket is zero throughout Ω. On Γ_k we have E_z = 0, φ = V_k and A = Φ_k. Hence

∂_z V = −∂_t Φ = −L ∂_t I.  (13)

With B_z = 0 and (7), equation (2f) becomes

∇∂_z A = −με ∇∂_t φ.  (14)

For uniform ε the same argument gives ∂_z A = −με ∂_t φ, and on the contours L ∂_z I = −με ∂_t V. By (11), με L⁻¹ = C, so

∂_z I = −C ∂_t V.  (15)

Equations (13) and (15) are the telegrapher's equations. Conversely, take any solution of them and form φ = Σ V_j u_j and A = Σ Φ_j u_j. The resulting fields satisfy all of (2a)–(2f) and the boundary conditions. So the TEM field assumed in P4 exists under P1–P3 at any frequency.

Differentiate (13) with respect to z and insert (15):

∂_z² V = L C ∂_t² V.  (16)

By (11) this is N uncoupled wave equations. Every voltage pattern travels at the same speed 1/√(με).

6. Inhomogeneous dielectric

An air gap violates P3. Replace it by:

P3′. The medium is as in P3, except that μ = μ₀ and ε(x, y) is piecewise constant.

At an interface between ε₁ and ε₂, the tangential derivatives of φ and A are continuous, because tangential E and normal B are. Take the tangential component of (14) on both sides and subtract: (ε₁ − ε₂) ∂_t E_τ = 0. With E_z = 0, the tangential component of (2e) is ∂_z E_n = −∂_t B_τ. Since B_τ and εE_n are continuous, this gives (ε₁ − ε₂) ∂_z E_n = 0. For ε₁ ≠ ε₂ both components of the wave's electric field must therefore vanish at the interface, so a wave whose electric field reaches an interface cannot be TEM. Replace P4 by:

P4′ (quasi-TEM, or long-wavelength, premise). The right sides of (2a)–(2d), which are time and z derivatives of the longitudinal fields, are set to zero. E_z and B_z are kept in (2e) and (2f).

Inductance. Section 4 used P1, P2, a uniform μ, and (2c) and (2d) with zero right sides. None of these contains ε. So (10) holds with μ = μ₀ and the same K, and (12) holds unchanged. The inductance matrix does not depend on how the dielectric is arranged.

Capacitance. The potential now obeys ∇·(ε∇φ) = 0, with φ and the normal component of ε∇φ continuous at interfaces. Repeat the step (5) with weight ε; the interface terms cancel. The new C is symmetric and positive definite, with

Vᵀ C V = ∫_Ω ε |∇φ|² dx dy.  (17)

Line equations. The derivation of (13) allowed for E_z and still holds. Conservation of charge on conductor k gives ∂_z I_k = −∂_t q_k, which is (15). So (16) holds with

L C = C₀⁻¹C/c².  (18)

This is a multiple of 𝟙 if and only if C is a multiple of C₀.

Modes. Insert V = X f(t − z/v) in (16), with an arbitrary waveform f, and multiply by c²C₀:

C X = ε_eff C₀ X,  v = c/√ε_eff.  (19)

Both matrices are symmetric and positive definite. By the spectral theorem there are N independent modes X, each with a real positive effective relative permittivity ε_eff.

Bounds. Let φ and φ₀ be the potentials with and without the dielectric for the same voltages X. Let ε_min and ε_max be the extremes of ε. By Dirichlet's principle, among functions with these boundary values φ minimises ∫ε|∇φ|² and φ₀ minimises ∫|∇φ₀|². Therefore

ε_min ∫|∇φ₀|² ≤ ε_min ∫|∇φ|² ≤ ∫ε|∇φ|² ≤ ∫ε|∇φ₀|² ≤ ε_max ∫|∇φ₀|².

Divide by XᵀC₀X = ε₀∫|∇φ₀|² and use (17) and (19):

ε_min/ε₀ ≤ ε_eff ≤ ε_max/ε₀.  (20)

Range of validity. Equation (11) rests on P1–P4. Equation (12) rests either on P1–P4 with μ = μ₀, or on P1, P2, P3′ and P4′.

7. Mirror-symmetric pair

Take N = 2 with a mirror plane between the lines. Let C_g be the capacitance of each line to the reference and C_c the coupling capacitance. A superscript ⁰ marks vacuum values. Listing matrices by rows,

C = [[C_g + C_c, −C_c], [−C_c, C_g + C_c]],

and C₀ has the same form. Its determinant is D = C_g⁰(C_g⁰ + 2C_c⁰). Equation (12) gives

L₁₁ = L₂₂ = μ₀ε₀ (C_g⁰ + C_c⁰)/D,  L₁₂ = μ₀ε₀ C_c⁰/D.  (21)

The inductive coupling coefficient thus equals the capacitive one in vacuum:

k_L = L₁₂/L₁₁ = C_c⁰/(C_g⁰ + C_c⁰).

The even vector (1, 1)ᵀ and the odd vector (1, −1)ᵀ are eigenvectors of C, C₀ and L. The eigenvalues are

C_e = C_g,  C_o = C_g + 2C_c,
L_e = L₁₁ + L₁₂ = μ₀ε₀/C_e⁰,  L_o = L₁₁ − L₁₂ = μ₀ε₀/C_o⁰.  (22)

By (19) the effective permittivities are ε_e = C_e/C_e⁰ and ε_o = C_o/C_o⁰. For a forward wave in one mode, (13) gives the ratio of voltage to current on a line as Z = vL. Thus Z_e = √(L_e/C_e) and Z_o = √(L_o/C_o). The delays over a length ℓ are t_e = ℓ√ε_e/c and t_o = ℓ√ε_o/c.

Drive a semi-infinite pair at z = 0 with V₁ = f(t) and V₂ = 0. This is half the sum of the two mode vectors, so at z = ℓ

V₂ = [f(t − t_e) − f(t − t_o)]/2.  (23)

In a homogeneous dielectric t_e = t_o and V₂ vanishes. Otherwise let f rise linearly from 0 to V_s in a time T ≥ |t_e − t_o|. While both delayed ramps are rising, V₂ has its extreme value

V₂ = −V_s (t_e − t_o)/(2T).  (24)

8. Numerical illustration: a line pair with an air gap

The structure is a model whose dimensions and permittivity are assumed parameters. Conductor 0 is the plane y = 0. Two round wires of radius a = 1 µm have centres at (±d, h), with d = 3 µm and h = 4 µm. A dielectric of relative permittivity ε_r = 3 fills y > 0, except for a circular air gap of radius b = 1.5 µm centred at (0, h), midway between the wires. The air is given the permittivity ε₀. Premises P1, P2, P3′ and P4′ apply.

Vacuum capacitance. Write w = x + iy, with * for the complex conjugate. A line charge λ at w′ and its image −λ at w′* give the potential λg/(2πε₀), where

g(w, w′) = ln |(w − w′*)/(w − w′)|.

This vanishes on the plane. Put 16 line charges λ_k inside the right wire, at

w_k = d + ih + (a/2) exp(2πik/16),  k = 0, …, 15.

Put ±λ_k at the mirror points −w_k*, with + for the even mode and − for the odd mode. Require the potential to equal the wire voltage at the 16 surface points s_j = d + ih + a exp(2πij/16). The matrix of this linear system is

G_jk = g(s_j, w_k) ± g(s_j, −w_k*).

Solve for the λ_k, sum them and divide by the voltage:

C_e⁰ or C_o⁰ = 2πε₀ Σ_jk (G⁻¹)_jk.  (25)

The results are C_e⁰ = 21.93 pF/m and C_o⁰ = 35.79 pF/m. By (22), C_g⁰ = C_e⁰ and C_c⁰ = 6.929 pF/m.

Inductance. Equation (21) gives

L₁₁ = 409.12 nH/m,  L₁₂ = 98.225 nH/m,  k_L = 0.240.

Magnetic check. By Ampère's law, a current I at w′ and its image give A = μ₀Ig/(2π). Replace each wire surface by 24 equally spaced filaments. In the self term replace |w − w′| by a/24. The 23 chords from one filament to the others have the product 24a²³, so this choice reproduces the value of A on a uniform ring. Require equal A on all filaments of a wire, with total currents I and ±I on the two wires. The ratios A/I are L_e and L_o, and they give L₁₁ = 409.13 nH/m and L₁₂ = 98.226 nH/m, in agreement with (21).

Capacitance with the air gap. Set p = √(h² − b²) and map

ζ = (w − ip)/(w + ip) = r exp(iθ).

The half-plane y > 0 becomes the unit disc. On the gap contour x² + y² = 2hy − p², so r² = (h − p)/(h + p) there. The gap therefore becomes the concentric disc r < ρ, with ρ = b/(h + p). A conformal map preserves Laplace's equation, line charges and the interface conditions.

Define F_m(r) = r^(−m) − r^m. For r < r′, expansion of the logarithms gives

g = ln |(1 − ζζ′*)/(ζ − ζ′)| = −ln r′ + Σ_(m≥1) γ_m r^m cos m(θ − θ′),

with γ_m = F_m(r′)/m. To allow for the gap, add α_m F_m(r) cos m(θ − θ′) outside it; this term vanishes on the plane r = 1. Just outside the gap, harmonic m then has the radial factor (γ_m − α_m)r^m + α_m r^(−m). Inside, it is a multiple of r^m. Continuity of φ and ε∂_r φ at r = ρ requires

α_m ρ^(−2m) = κ(γ_m − α_m),  κ = (ε_r − 1)/(ε_r + 1).

Solve for α_m. A line charge in the dielectric then has the potential λg_d/(2πε_r ε₀) outside the gap, with

g_d = g + Σ_(m≥1) κρ^(2m) F_m(r) F_m(r′) cos m(θ − θ′) / [m(1 + κρ^(2m))].

Use (25) with g_d in place of g and ε_r ε₀ in place of ε₀, keeping 24 harmonics. For a length ℓ = 1 mm the model gives:

| Quantity | Even mode | Odd mode |
|---|---|---|
| Vacuum capacitance (pF/m) | 21.93 | 35.79 |
| Inductance (nH/m) | 507.3 | 310.9 |
| Capacitance with dielectric and gap (pF/m) | 64.56 | 94.88 |
| Effective relative permittivity | 2.944 | 2.651 |
| Impedance (Ω) | 88.6 | 57.2 |
| Delay (ps) | 5.723 | 5.431 |

Both effective permittivities lie between 1 and ε_r, as (20) requires. The gap lowers the coupling capacitance from ε_r C_c⁰ = 20.8 pF/m to C_c = 15.2 pF/m and leaves L unchanged.

The product c²LC has diagonal elements (ε_e + ε_o)/2 = 2.80 and off-diagonal elements (ε_e − ε_o)/2 = 0.146, so (11) does not hold for this cross-section. Inverting the air-gap matrix as μ₀ε₀ε_r C⁻¹, in place of (12), would make L₁₁ too large by 6.2 % and L₁₂ too small by 16 %.

The odd mode arrives 0.292 ps before the even mode. For a rise time T = 10 ps, (24) gives a negative pulse on the second line of 1.5 % of the step V_s. With the gap filled by the dielectric, (11) holds, both delays equal 5.777 ps, and the pulse vanishes.